Resonance width of an inversion-layer level leaking through its gate oxide

**1. What dimensions and scaling fix**

An electron held at a silicon surface under a thin oxide can tunnel into the gate. Let J be the probability flux leaving, N the probability still inside, and Γ the energy width of the level. In one dimension J is measured in 1/s and N is a pure number. If Γ depends on J, N and ħ alone, dimensions require Γ = ħJ g(N). Multiplying the wave function by a constant c₀ multiplies both J and N by |c₀|², but cannot change an energy. Hence g is proportional to 1/N:

Γ = C ħJ/N.

The number C is not fixed by this argument. Nor does the argument say where "inside" ends, or why the leak should produce a width. The Schrödinger equation with an outgoing wave settles all three.

**2. A simple case: a box with a thin wall**

Take constant mass m, a hard wall at z = −a, zero potential elsewhere, and a barrier Sδ(z). Write β = mS/ħ². Integrating the Schrödinger equation across z = 0 gives the slope jump

ψ'(0⁺) − ψ'(0⁻) = 2βψ(0).

Inside, ψ = sin k(z+a). Outside, allow no wave arriving from the right: ψ = sin(ka) exp(ikz), which is already continuous at z = 0. With time factor exp(−iEτ/ħ), where τ is time, this wave moves outwards for Re k > 0. The slope condition, divided by ψ(0), becomes

ik − k cot ka = 2β, so tan ka = k/(ik − 2β).

For a strong barrier, β ≫ k, expand the right side:

tan ka = −k/(2β) − ik²/(4β²) + O(β⁻³).

Near the lowest closed-box level put k₀ = π/a and ka = π + η. Then tan ka = η + O(η³). The imaginary part of k is itself of order β⁻², so through the first term it contributes only at order β⁻³. Therefore

Im k = −k₀²/(4β²a).

The energy E = ħ²k²/(2m) is complex. Writing E = E_r − iΓ/2,

Γ = −2 Im E = −2(ħ²k₀/m) Im k = ħ²k₀³/(2mβ²a).

Now compute flux and probability separately. To leading order |sin ka|² = |η|² = k₀²/(4β²), so

J = (ħk₀/m) k₀²/(4β²), N = ∫ sin²k₀(z+a) dz = a/2,

with the integral running from −a to 0. Their ratio gives ħJ/N = ħ²k₀³/(2mβ²a), the same Γ. Here C = 1.

Two limits support the reading. As β → ∞ the width vanishes and the box closes. For a finite strong barrier, compare with repeated attempts to escape. A wave of amplitude 1 hitting the delta barrier has reflected amplitude r and transmitted amplitude T_a, with 1 + r = T_a and ikT_a − ik(1−r) = 2βT_a. Replacing r by T_a − 1 gives T_a = ik/(ik−β), so the transmission probability is k²/(k²+β²) ≈ k²/β². With speed v = ħk₀/m there are v/(2a) attempts per second, and

(v/2a)(k₀²/β²) = ħk₀³/(2mβ²a) = Γ/ħ.

**3. Any potential and a changing mass**

Let silicon occupy z < 0, oxide 0 < z < t, and gate z > t. The potential V(z) is real. The effective mass m(z) is real and constant within each layer. Both ψ and ψ'/m are continuous, so the flux

J = (ħ/m) Im(ψ*ψ')

is continuous too. The equation is

−(ħ²/2)(ψ'/m)' + Vψ = Eψ.

Multiply it by ψ*, multiply its complex conjugate by ψ, and subtract. The potential terms cancel because V is real:

−(ħ²/2)[ψ*(ψ'/m)' − ψ(ψ*'/m)'] = (E − E*)|ψ|² = −iΓ|ψ|².

The bracket is the derivative of (ψ*ψ' − ψψ*')/m, since the two terms ψ*'ψ'/m produced by the product rule cancel. That quantity equals 2i Im(ψ*ψ')/m = 2iJ/ħ. The left side is therefore −iħ dJ/dz, and

dJ/dz = (Γ/ħ)|ψ|².

Deep in the silicon ψ and J vanish. Integrating from there to a cut z = c gives

J(c) = (Γ/ħ)N(c), N(c) = ∫ |ψ|² dz from −∞ to c,

or

Γ = ħJ(c)/N(c).

No weak-leak approximation has been made: J and N belong to the same complex-energy state. "Inside" may end at any finite cut, provided that the flux is taken at that cut.

The outgoing condition supplies the sign. In a flat gate ψ ∝ exp(ikz) with Re k > 0, so

J = (ħ Re k/m_g)|ψ|² > 0.

Since N > 0, Γ must be positive, and a purely outgoing wave cannot have real energy. In the opposite limit of a closed barrier J = 0, which returns Γ = 0.

**4. Why the cut must be finite**

In the gate k² = 2m_g(E − V_g)/ħ², where V_g is the band edge. Its imaginary part is

2 Re k Im k = −m_gΓ/ħ².

With v = ħ Re k/m_g, the density grows outwards as

|ψ|² ∝ exp(−2 Im k z) = exp[Γz/(ħv)].

This follows from the decay. What is found at distance z left the well earlier by z/v, when the well was fuller by the factor exp[Γz/(ħv)]. The integral over all space diverges, but J(c) and N(c) grow together and their ratio stays fixed.

The factor exp(−iEτ/ħ) makes the density at each point fall as exp(−Γτ/ħ), so the lifetime is ħ/Γ. A real preparation is normalizable and can follow this law for a limited time. For example, a real initial wave carries no flux, so its inside probability starts with zero slope instead of −Γ/ħ.

**5. Why Γ is a width at real energies**

For real E, the solution decaying into silicon can be chosen real. In the gate it is

ψ = A exp[−ik(z−t)] + B exp[ik(z−t)], B = A*.

A wave sent in from the gate is thus totally reflected. Its incident flux is ħk|A|²/m_g. The probability stored in silicon per unit incident flux is

N_Si m_g/(ħk|A|²).

The outgoing state is a zero of A(E) at E_r − iΓ/2. If this zero is simple, then close to it

A(E) ≈ A'(E − E_r + iΓ/2),

|A|² ≈ |A'|²[(E − E_r)² + Γ²/4].

The stored probability falls to half its peak at E = E_r ± Γ/2, which makes Γ the full width at half maximum. This needs N_Si/k and A' to vary little over Γ. It fails for overlapping levels or for a level within about Γ of the gate band edge. The flux identity of section 3 does not need this condition.

**6. The inversion layer itself**

Measure energy from the silicon band edge at the surface. With well field F_s the potential in silicon is −eF_s z, which rises with depth because z is negative there. Put

ℓ³ = ħ²/(2m_s eF_s), s = [−z − E/(eF_s)]/ℓ.

The equation becomes d²ψ/ds² = sψ, whose decaying solution is ψ = Ai(s).

In the oxide V = Φ − eF_ox z, where Φ is the barrier height. With ℓ_ox³ = ħ²/(2m_ox eF_ox) and

s_ox = [(Φ−E)/(eF_ox) − z]/ℓ_ox,

the solution is ψ = a₁Ai(s_ox) + b₁Bi(s_ox). Let p and q be ψ and ψ'/m at the surface, and d = −ℓ_ox m_ox q. Continuity requires

a₁Ai + b₁Bi = p, a₁Ai' + b₁Bi' = d.

Since Ai Bi' − Ai'Bi = 1/π, these give

a₁ = π(pBi' − dBi), b₁ = π(dAi − pAi').

At the exit, A + B = ψ(t) and ik(B−A) = m_g(ψ'/m)(t). Eliminating B,

A = ½[ψ(t) − m_g(ψ'/m)(t)/(ik)].

Solving A(E) = 0 for complex E yields Γ without using flux or probability, so the identity can be tested.

**7. The weak-leak form with a real energy**

For a small leak one would like to avoid complex energies. Let u be the outgoing oxide solution, and let λ = ψ'/(mψ) at the surface, called λ_s from the silicon side and λ_o from the oxide side. The resonance condition is λ_s(E) = λ_o(E). Expand about E_r to first order in Γ. Because λ_s is real at real energy, the imaginary part reads

−(Γ/2)(∂λ_s/∂E − Re ∂λ_o/∂E) = Im λ_o = J_u/(ħ|u(0)|²).

To find the derivatives, differentiate the wave equation with respect to E and write χ = ∂ψ/∂E. Multiply the result by ψ and subtract χ times the original equation:

−(ħ²/2)[(ψχ' − χψ')/m]' = ψ².

At the surface (ψχ' − χψ')/m = ψ² ∂λ/∂E. Integrating over silicon gives

∂λ_s/∂E = −(2/ħ²)N_Si/ψ(0)².

Integrating over oxide, where the surface is now the lower limit, gives

∂λ_o/∂E = +(2/ħ²)∫u²dz/u(0)² + an exit term proportional to u(t)²/u(0)².

For a thick barrier the exit term is exponentially small, and u/u(0) is nearly real wherever it contributes much, so u²/u(0)² may be replaced by |u|²/|u(0)|². Match the silicon wave to u in value, |ψ(0)| = |u(0)|. Then

(Γ/ħ²)(N_Si + N_ox)/|u(0)|² = J_u/(ħ|u(0)|²),

which is again Γ = ħJ/N. The slopes do not quite match at real energy. The error of this form has two sources: the first-order expansion in Γ, and the two simplifications just made in the oxide term.

**8. A test with a large leak**

Take a barrier of 1.0 eV and 0.5 nm, far leakier than a useful gate oxide, with the fields and masses of section 9. The zero of A gives E_r = 0.15727 eV and Γ = 2.55943 meV. With N set to 1 at the oxide exit, quadrature of |ψ|² gives:

- surface: N = 0.98775, J = 3.84082×10¹² /s
- oxide exit: N = 1.00000, J = 3.88846×10¹² /s
- 20 nm into the gate: N = 1.21731, J = 4.73348×10¹² /s

All three ratios give ħJ/N = 2.55943 meV. Leaving out the growth of N at the last cut would make the width 22% too large.

At real energies the half-maximum width is 2.55989 meV, larger by 0.02%. The real-energy form of section 7 gives 2.54141 meV, low by 0.7%, of which about 0.5% comes from the first-order expansion itself.

For a test in time, the lowest state behind a hard wall at the oxide exit was released on a grid of step 0.05 nm with 250 nm of gate, keeping energies from −0.1 to 0.6 eV. The inside probability between 150 and 550 fs decays at a rate whose product with ħ is 2.552 meV, 0.3% below Γ. Most of this gap is grid error: halving the step gives 2.558 meV. At 550 fs the density between 20 and 120 nm grows outwards at 0.00982 /nm, against Γ/(ħv) = 0.00983 /nm. The main front, moving at 0.3955 nm/fs, is then near 218 nm. A small, faster part of the wave has already reached the end of the grid. At the speed of the highest kept energy, about 0.57 nm/fs, its reflection would be near 186 nm, still outside the zone used for the growth fit.

**9. A 1.5 nm oxide**

Now take rough typical values for electrons at a (100) silicon surface under SiO₂: t = 1.5 nm, Φ = 3.1 eV, an oxide field of 5 MV/cm and an effective well field of 1 MV/cm. The masses along z are 0.916 m_e in silicon and gate, and 0.5 m_e in oxide. The lowest level lies at E_r = 0.16576 eV and has

Γ = 0.758 neV, ħ/Γ = 0.868 μs.

At the oxide exit J/N = 1.1518×10⁶ /s, and multiplication by ħ = 6.582×10⁻¹⁶ eV s returns 0.758 neV. The cut hardly matters here: the oxide holds 0.15% of the probability, and growth over 20 nm of gate is invisible in the printed digits. The real-energy form errs by 2×10⁻¹⁰ of Γ, almost all of it from the simplified oxide term rather than from the first-order expansion.

A classical electron in the well feels the constant force eF_s, which turns momentum −p into +p in a time 2p/(eF_s), with p = (2m_sE_r)^½. This round trip takes 26.28 fs, so the escape chance per trip is

26.28×10⁻¹⁵ s × 1.1518×10⁶ /s = 3.03×10⁻⁸.

If depletion charge is ignored, the oxide field ends on ε_oxF_ox/e = 1.078×10¹³ electrons/cm². Let the channel be refilled as it leaks and let every electron have the lowest level's rate. The current density is

j = e n_s Γ/ħ = (1.602×10⁻¹⁹ C)(1.078×10¹³ /cm²)/(0.868×10⁻⁶ s) ≈ 2.0 A/cm².

Electrons arrive 0.75 + 0.17 = 0.92 eV above the gate band edge, where a degenerately doped gate has essentially no filled states to block them.

**10. Beside a real transistor**

The thickness, barrier and field are those of a thin-oxide n-channel transistor in strong inversion, and the field is half a rough breakdown value of 10 MV/cm. Measured leakage at this thickness and about 1 V on the gate is roughly of the order of 1 to 10 A/cm², and depends strongly on how the thickness is determined. The model gives the same order of magnitude, but its inputs do not justify a closer comparison. Changing one input at a time multiplies Γ as follows:

- oxide mass 0.4 m_e: 5.2
- oxide thicker by 0.1 nm at fixed oxide field: 0.35
- barrier lowered everywhere by 0.241 eV, the classical image-force value at mid-oxide for an optical oxide permittivity of 2.1 between silicon of permittivity 11.7: 2.5 (the static value 3.9 gives 0.100 eV and 1.45)
- well field raised to the full surface value, 1.67 MV/cm: 2.1
- mean in-plane energy of 40 meV with unequal in-plane masses: 1.10
- gate band edge lowered abruptly by 0.090 eV at the oxide exit, the bending that the abrupt-depletion formula gives at 10²⁰ donors/cm³ (Fermi statistics in the degenerate gate raise it to about 0.13 eV): 1.03

Among these particular changes, the one in oxide mass has the largest effect. The image-force factor is a low estimate, because the classical lowering is smallest at mid-oxide and grows towards both faces. The classical formula diverges at the faces, so the full correction depends on how it is cut off there and may exceed the effect of the oxide mass: with permittivity 2.1 and the lowering held constant within 0.3, 0.2 or 0.1 nm of each face, the factor is about 3.9, 5.2 or 9.6. The last factor comes from the abrupt step; real depletion bends the band gradually, and the same drop spread as a parabola over the 1.1 nm depletion width gives 0.99, so this factor should not be read as a leakage increase caused by depletion. These factors come from separate changes and should not simply be multiplied together.

The assumption of a single level also breaks at 300 K. The lowest level of the four valleys with the lighter normal mass, 0.19 m_e, lies at 0.2546 eV in the same triangular well, holds 27% of the electrons and has Γ = 5.37 neV when the gate mass is also set to 0.19 m_e (4.35 neV with gate mass 0.916 m_e). Its share of the leak is 0.2732 × 5.3658/0.7581 = 1.93 in units of the lowest level's rate, out of a total of 2.67. A minority of electrons thus carries most of the estimated current, which rises to about 5.3 A/cm². These digits depend on using one well field for both kinds of valley. In a self-consistent Hartree well with the same oxide field and 0.3 to 2.5×10¹² /cm² of depletion charge, the four valleys hold 40 to 32% of the electrons, the lowest level moves to about 0.20 eV with Γ near 0.95 to 1.0 neV, and the current is 4.9 to 4.4 A/cm², still about 70% of it from the four valleys. The estimate omits the large in-plane crystal momentum of these valleys. If that momentum is conserved and the oxide band has its minimum at zero in-plane momentum, their barrier is higher and their leak smaller than stated.

Finally, Γ is the escape part of the width, not the whole spectral linewidth. A rough mobility of 200 cm²/Vs corresponds to a scattering broadening of 30.5 meV, some 4×10⁷ times Γ. Scattering that keeps an electron in the silicon blurs its energy and redistributes it among levels, but does not itself count as leakage. Traps, interface roughness and oxide wear-out lie outside this model and can open further escape paths. The numerical output below gives the remaining digits.

Calculated quantities

```
INPUTS (rough typical values)
oxide thickness 1.5 nm, barrier 3.1 eV
oxide field 5.0 MV/cm, well field 1.0 MV/cm
masses/m_e: Si 0.916, oxide 0.5, gate 0.916
MAIN DEVICE: t = 1.5 nm, barrier = 3.1 eV
E_r = 0.16576 eV, Gamma = -2 Im E = 0.75814 neV
cut  0.0 nm: N = 0.99851, J = 1.15010e+06 /s, hbar J/N = 0.75814 neV
cut  1.5 nm: N = 1.00000, J = 1.15182e+06 /s, hbar J/N = 0.75814 neV
cut 21.5 nm: N = 1.00000, J = 1.15182e+06 /s, hbar J/N = 0.75814 neV
half-maximum width = 0.75814 neV
real-energy flux/probability = 0.75814 neV, rel. error -2.3e-10
LEAKY DEVICE: t = 0.5 nm, barrier = 1.0 eV
E_r = 0.15727 eV, Gamma = -2 Im E = 2.55943 meV
cut  0.0 nm: N = 0.98775, J = 3.84082e+12 /s, hbar J/N = 2.55943 meV
cut  0.5 nm: N = 1.00000, J = 3.88846e+12 /s, hbar J/N = 2.55943 meV
cut 20.5 nm: N = 1.21731, J = 4.73348e+12 /s, hbar J/N = 2.55943 meV
half-maximum width = 2.55989 meV
real-energy flux/probability = 2.54141 meV, rel. error -7.0e-03
LEAKY DEVICE IN TIME
hbar x decay rate on grid = 2.552 meV
lifetime hbar/Gamma = 257.2 fs, gate speed = 0.3955 nm/fs
outward growth: grid 0.00982 /nm, Gamma/(hbar v) 0.00983 /nm
MAIN DEVICE, ENGINEERING NUMBERS
lifetime = 0.8682 us, escape rate = 1.1518e+06 /s
classical round trip = 26.28 fs, escape chance per trip = 3.027e-08
sheet density (no depletion charge) = 1.078e+13 /cm2
leakage current density = 1.989 A/cm2
NEGLECTED EFFECTS: factor on Gamma of the main device
oxide mass 0.4: x 5.246
oxide 0.1 nm thicker: x 0.353
image force, barrier -0.241 eV: x 2.502
well field = surface field 1.67 MV/cm: x 2.140
gate depletion (1e20 /cm3), edge -0.090 eV: x 1.029
mean in-plane energy 40.4 meV: x 1.097
SUBBANDS at 300 K, kT = 25.85 meV, Fermi level - E_r = 44.1 meV
twofold 1: E = 0.1658 eV, Gamma = 0.7581 neV, share = 0.7136
twofold 2: E = 0.2963 eV, Gamma = 1.2569 neV, share = 0.0133
fourfold 1: E = 0.2546 eV, Gamma = 5.3658 neV, share = 0.2732
mean rate over subbands / lowest-level rate = 2.669
scattering broadening at 200 cm2/Vs = 30.5 meV
oxide field / rough breakdown field (10 MV/cm) = 0.50
```
